Dear colleague,

The thermal rate constant you measure is a Boltzmann average of reaction probabilities, and it can be rewritten in terms of a trace that contains no scattering amplitude. I derive here the three forms of this result, the Miller--Schwartz--Tromp expressions, and then evaluate the rate for a model of collinear $\mathrm{H}+\mathrm{H}_2$ at 300~K.

\paragraph{Premises.}
Let an atom and a diatomic molecule exchange an atom while moving on a line. The nuclei are distinguishable and move on one potential surface, without a magnetic field. Remove the centre of mass, and scale the two remaining Cartesian coordinates so that both carry the atom--molecule reduced mass $\mu$. Choose them so that the line $s=0$ divides reactants from products, and call the coordinate along this line $y$. Then
\begin{equation}
H=\frac{p_s^2+p_y^2}{2\mu}+V(s,y),
\end{equation}
with $V$ real and bounded below. I assume four things.

(i) The gas is dilute, so that collisions are isolated and binary, and the reactants have a Boltzmann distribution with $\beta=1/k_BT$.

(ii) Far from the interaction region the system is confined to one of two valleys, where it translates freely and vibrates in a bound level. The reactant valley lies in $s<0$ and the product valley in $s>0$. A valley together with a level is called a channel.

(iii) The scattering states of these channels are complete. There is thus no bound state of the three atoms and no break-up into three.

(iv) The operator $F_\beta=e^{-\beta H/2}Fe^{-\beta H/2}$, with $F$ the flux defined below, is trace class: the absolute values of its eigenvalues have a finite sum. The correlation functions are finite, and their traces may be permuted cyclically and differentiated in time.

\paragraph{The rate constant.}
Label reactant channels by $n$, with vibrational energies $E_n$, and product channels by $m$. The reactant partition function per unit length is
\begin{equation}
Q_r=Q_{\rm tr}Q_{\rm vib},\qquad
Q_{\rm tr}=\Bigl(\frac{\mu}{2\pi\hbar^2\beta}\Bigr)^{1/2},\qquad
Q_{\rm vib}=\sum_n e^{-\beta E_n}.
\end{equation}
By (i), a pair is in level $n$ with relative momentum within $dP$ of $P$ with probability $e^{-\beta E}\,dP/(2\pi\hbar Q_r)$, where $E=P^2/2\mu+E_n$. Approaching pairs arrive at speed $P/\mu$ and react with probability $\sum_m|S_{mn}(E)|^2$, where $S$ is the unitary scattering matrix for waves of equal flux. Multiply these three factors, use $(P/\mu)\,dP=dE$, and sum over $n$:
\begin{equation}\label{rate}
kQ_r=\frac{1}{2\pi\hbar}\int dE\,e^{-\beta E}N(E),\qquad
N(E)=\sum_{m,n}|S_{mn}(E)|^2 .
\end{equation}
The sums run over the channels open at energy $E$. Since concentrations on a line are numbers per length, $k$ has the dimension of a velocity. Equation~\eqref{rate} is the quantity that the correlation functions must reproduce.

\paragraph{Side, flux and their correlations.}
Let $h$ be the projector on the product side, equal to 1 for $s>0$ and 0 for $s<0$. Then $1-h$ projects on the reactant side. The flux is the rate of change of $h$. Because $h$ commutes with $V$ and $p_y$, and $[p_s,h]=-i\hbar\,\delta(s)$,
\begin{equation}\label{flux}
F=\frac{i}{\hbar}[H,h]=\frac{1}{2\mu}\bigl[p_s\delta(s)+\delta(s)p_s\bigr].
\end{equation}
Letting one $p_s$ act to the left and the other to the right gives
\begin{equation}\label{element}
\langle f|F|g\rangle=\frac{\hbar}{2i\mu}\int dy\,
\bigl(f^*\partial_s g-g\,\partial_s f^*\bigr)_{s=0},
\end{equation}
so a diagonal element of $F$ is the probability current through the dividing line, counted positive towards products.

Now introduce the complex time $t_c=t-i\hbar\beta/2$ and the operator
\begin{equation}
U(t)=e^{-iHt_c/\hbar}=e^{-\beta H/2}e^{-iHt/\hbar},\qquad
U^\dagger(t)=e^{iHt_c^*/\hbar}=U(-t).
\end{equation}
For Hermitian $A$ and $B$ define
\begin{equation}\label{corr}
C_{AB}(t)=\mathrm{tr}\bigl[A\,e^{iHt_c^*/\hbar}B\,e^{-iHt_c/\hbar}\bigr]
=\mathrm{tr}\bigl[A\,U^\dagger B\,U\bigr].
\end{equation}
The flux--flux, flux--side and side--side functions are
\begin{equation}
C_{ff}=\mathrm{tr}[F\,U^\dagger F\,U],\qquad
C_{fs}=\mathrm{tr}[F\,U^\dagger h\,U],\qquad
C_{ss}=\mathrm{tr}[(1-h)\,U^\dagger h\,U].
\end{equation}
Please note that $C_{ss}$ contains one reactant and one product projector. Written in positions, it is the integral of $|\langle s',y'|U|s,y\rangle|^2$ over starting points with $s<0$ and end points with $s'>0$.

\paragraph{Symmetries in time.}
The complex conjugate of a trace is the trace of the adjoint, so $C_{AB}^*=\mathrm{tr}[U^\dagger BUA]$, which is $C_{AB}$ after a cyclic permutation. Replacing $t$ by $-t$ exchanges $U$ and $U^\dagger$, and $\mathrm{tr}[AUBU^\dagger]=\mathrm{tr}[BU^\dagger AU]$. Hence
\begin{equation}\label{sym}
C_{AB}(t)^*=C_{AB}(t),\qquad C_{AB}(-t)=C_{BA}(t).
\end{equation}
All three functions are real, and setting $A=B=F$ shows that $C_{ff}$ is even.

In the position representation $H$ and $h$ are real, while $F$ is purely imaginary. Conjugating every kernel in the trace therefore turns $U(t)$ into $U(-t)$ and $F$ into $-F$, so that $C_{fs}(t)^*=-C_{fs}(-t)$. Being real, $C_{fs}$ is odd. The same argument with $h$ replaced by the unit operator shows that $\mathrm{tr}[FU^\dagger U]=\mathrm{tr}[Fe^{-\beta H}]$ is odd in $t$; as it does not depend on $t$, it vanishes. We have
\begin{equation}\label{odd}
C_{fs}(-t)=-C_{fs}(t),\qquad C_{fs}(0)=0,\qquad
\mathrm{tr}\bigl[Fe^{-\beta H}\bigr]=0 .
\end{equation}
The last equation says that no net current flows at equilibrium.

\paragraph{Time derivatives.}
Since $dU/dt=-iHU/\hbar$ and $H$ commutes with $U$, Eq.~\eqref{flux} gives
\begin{equation}
\frac{d}{dt}\bigl(U^\dagger h\,U\bigr)=\frac{i}{\hbar}U^\dagger[H,h]\,U=U^\dagger F\,U .
\end{equation}
Taking the trace with $F$ yields $dC_{fs}/dt=C_{ff}$. Taking it with $1-h$, and using first \eqref{sym} and then \eqref{odd}, yields
\begin{equation}
\frac{dC_{ss}}{dt}=C_{1-h,F}(t)=C_{F,1-h}(-t)
=\mathrm{tr}\bigl[Fe^{-\beta H}\bigr]-C_{fs}(-t)=C_{fs}(t).
\end{equation}
The three functions thus form a chain,
\begin{equation}\label{chain}
C_{ff}(t)=\frac{dC_{fs}}{dt}=\frac{d^2C_{ss}}{dt^2}.
\end{equation}

\paragraph{The long-time limit.}
It remains to tie one member of the chain to Eq.~\eqref{rate}. Moving the Boltzmann factors onto the flux gives
\begin{equation}
C_{fs}(t)=\mathrm{tr}\bigl[F_\beta\,h(t)\bigr],\qquad
h(t)=e^{iHt/\hbar}\,h\,e^{-iHt/\hbar}.
\end{equation}
Take as basis the scattering states $|E,c^-\rangle$ that have a single outgoing wave, in channel $c$, together with incoming waves in the open channels. Normalise them to $\delta(E-E')\delta_{cc'}$. At late times a packet built from these states with a fixed $c$ lies far down the valley of $c$. By (ii), $h$ then acts on it as 1 if $c$ is a product channel and as 0 if it is a reactant channel. By (iii) such packets span all states, so on every normalisable state
\begin{equation}
h(t)\longrightarrow\Pi=\sum_m\int dE\,|E,m^-\rangle\langle E,m^-|
\qquad(t\to\infty).
\end{equation}
The operator $\Pi$ projects on the states that end as products.

To take this limit inside the trace, use the eigenvectors $|j\rangle$ and eigenvalues $f_j$ of $F_\beta$ and write $C_{fs}=\sum_j f_j\langle j|h(t)|j\rangle$. Each expectation value lies between 0 and 1, and $\sum_j|f_j|$ is finite by (iv). The dominated convergence theorem then gives
\begin{equation}\label{limit}
\lim_{t\to\infty}C_{fs}(t)=\mathrm{tr}[F_\beta\Pi]
=\sum_m\int dE\,e^{-\beta E}\,\langle E,m^-|F|E,m^-\rangle .
\end{equation}

The matrix element is the current of a stationary state. By the continuity equation it has the same value on the dividing line as on a cut far down the reactant valley, so I evaluate it there. An energy-normalised wave of speed $v$ has amplitude $(2\pi\hbar v)^{-1/2}$ and carries the current $1/2\pi\hbar$. Outgoing amplitudes are $S$ times incoming ones, and $S^{-1}=S^\dagger$, so a unit outgoing wave in channel $m$ requires the incoming amplitude $S_{mn}^*$ in channel $n$. The state has no outgoing wave in the reactant valley, and its incoming waves there move towards products. Cross terms between channels vanish because the vibrational levels are orthogonal. Therefore
\begin{equation}
\langle E,m^-|F|E,m^-\rangle=\frac{1}{2\pi\hbar}\sum_n|S_{mn}(E)|^2 .
\end{equation}
Summed over $m$ this is $N(E)/2\pi\hbar$, and the limit \eqref{limit} equals $kQ_r$ of Eq.~\eqref{rate}. With the chain \eqref{chain} and $C_{fs}(0)=0$ we arrive at the result, valid under premises (i) to (iv):
\begin{equation}\label{mst}
kQ_r=\int_0^\infty C_{ff}(t)\,dt
=\lim_{t\to\infty}C_{fs}(t)
=\lim_{t\to\infty}\frac{dC_{ss}}{dt}.
\end{equation}
You may read the rate as the area under $C_{ff}$, the plateau of $C_{fs}$, or the final slope of $C_{ss}$. Because $C_{ff}$ is even, the area is also half its integral over all times. Because Eq.~\eqref{rate} makes no reference to the dividing line, every line that satisfies the premises gives the same $k$.

\paragraph{Separable motion.}
Suppose that $V$ is the sum of a barrier $V_b(s)$ and a confining potential in $y$. Then $U$ factorises, and the trace over $y$ gives $Q_{\rm vib}$. Each $C$ equals $Q_{\rm vib}$ times the corresponding one-dimensional function, which I write $c$, and
\begin{equation}\label{sep}
k=\lim_{t\to\infty}c_{fs}(t)/Q_{\rm tr}.
\end{equation}
The case $V_b=0$ checks the normalisation. For points a distance $d$ apart the free propagator has the squared modulus $(\mu/2\pi\hbar|t_c|)\exp(-\mu\beta d^2/2|t_c|^2)$. Pairs of points on opposite sides have the measure $d$ per unit of separation, and integration over the separation gives
\begin{equation}
c_{ss}=\frac{|t_c|}{2\pi\hbar\beta},\qquad
c_{fs}=\frac{t}{2\pi\hbar\beta\,|t_c|},\qquad
c_{ff}=\frac{(\hbar\beta/2)^2}{2\pi\hbar\beta\,|t_c|^3}.
\end{equation}
Slope, plateau and area all equal $1/2\pi\hbar\beta$, as does the energy integral in \eqref{rate} with $N=1$ for $E>0$.

\paragraph{Collinear $\mathrm{H}+\mathrm{H}_2$ at 300~K.}
With $m_{\rm H}=$ 1.008~amu, the reduced mass is $\mu=2m_{\rm H}/3$. I assume a separable model with the Eckart barrier $V_b=V_0\,\mathrm{sech}^2(s/a)$, an assumed height $V_0=$ 0.4~eV and an assumed width $a=$ 0.4~\AA. The numbers below belong to this model. Put $x=s/a$ and $\varepsilon=\hbar^2/2\mu a^2$, write the translational energy as $\varepsilon\kappa^2$, and define $\lambda^2=V_0/\varepsilon-1/4$. The Schr\"odinger equation becomes
\begin{equation}
u''+\bigl[\kappa^2-(\lambda^2+\tfrac14)\,\mathrm{sech}^2x\bigr]u=0 .
\end{equation}
Extracting a factor $\cosh^\nu x$ with $\nu=\tfrac12+i\lambda$ and changing to the variable $-\sinh^2x$ gives the hypergeometric equation with parameters $\alpha_\pm=(\nu\pm i\kappa)/2$. The even and odd solutions with $u_e(0)=1$ and $u_o'(0)=1$ are
\begin{equation}
\begin{aligned}
u_e&=\cosh^\nu x\;{}_2F_1\bigl(\alpha_+,\alpha_-;\tfrac12;-\sinh^2x\bigr),\\
u_o&=\cosh^\nu x\,\sinh x\;{}_2F_1\bigl(\alpha_++\tfrac12,\alpha_-+\tfrac12;\tfrac32;-\sinh^2x\bigr).
\end{aligned}
\end{equation}
Both are real, since the equation and the initial values are real. For $x\to\infty$ the large-argument formula for ${}_2F_1$, with $|\Gamma(i\kappa)|^2=\pi/(\kappa\sinh\pi\kappa)$, gives $u_{e,o}\to M_{e,o}\cos(\kappa x+\theta_{e,o})$, where
\begin{equation}
\begin{gathered}
M_e^2=\frac{4\pi^2}{\kappa\sinh(\pi\kappa)\,G_{1/4}},\qquad
M_o^2=\frac{\pi^2}{\kappa\sinh(\pi\kappa)\,G_{3/4}},\\
G_\sigma=\Bigl|\Gamma\Bigl(\sigma+i\frac{\lambda+\kappa}{2}\Bigr)
\Gamma\Bigl(\sigma+i\frac{\lambda-\kappa}{2}\Bigr)\Bigr|^2 .
\end{gathered}
\end{equation}
The states $u/(M\sqrt{\pi a})$ are normalised to $\delta(\kappa-\kappa')$, and a positive barrier has no bound state. By Eq.~\eqref{element}, $F$ vanishes between states of equal parity and has the element $-i\varepsilon/[\pi\hbar M_e(\kappa)M_o(\kappa')]$ between an even and an odd state. The even--odd and odd--even terms of the trace \eqref{corr} are complex conjugates and add to
\begin{equation}\label{cff}
c_{ff}(t)=\frac{2\varepsilon^2}{\pi^2\hbar^2}\int_0^\infty\!d\kappa\int_0^\infty\!d\kappa'\,
\frac{e^{-\beta\varepsilon(\kappa^2+\kappa'^2)/2}}{M_e^2(\kappa)\,M_o^2(\kappa')}\cos\Omega t,
\end{equation}
with $\Omega=\varepsilon(\kappa^2-\kappa'^2)/\hbar$. Replacing $\cos\Omega t$ by $\sin(\Omega t)/\Omega$ gives $c_{fs}$.

For comparison I also need the transmission probability. The combination $e^{i\theta_e}u_e/M_e-e^{i\theta_o}u_o/M_o$ is a unit wave incident from the left, with transmitted amplitude $(e^{2i\theta_e}-e^{2i\theta_o})/2$. The Wronskian of $u_e$ and $u_o$ is 1 at the origin and $\kappa M_eM_o\sin(\theta_e-\theta_o)$ at infinity, and it is constant. With the reflection formula for $\Gamma$, the one-dimensional $N$ is
\begin{equation}\label{eckart}
N=\sin^2(\theta_e-\theta_o)=\frac{1}{(\kappa M_eM_o)^2}
=\frac{\sinh^2\pi\kappa}{\sinh^2\pi\kappa+\cosh^2\pi\lambda}.
\end{equation}

Our parameters give $\varepsilon=$ 19.4~meV, $\lambda=$ 4.51, $\hbar\beta=$ 25.5~fs and $Q_{\rm tr}=$ 8.13~nm$^{-1}$. Summing Eq.~\eqref{cff} and its time integral on uniform grids of spacing 0.17 in $\kappa$ and $\kappa'$, I find:
\begin{center}
\begin{tabular}{ccc}
$t$ (fs) & $c_{ff}(t)/c_{ff}(0)$ & $c_{fs}(t)/Q_{\rm tr}$ (mm/s)\\
\hline
0 & 1 & 0\\
2 & 0.8900 & 0.5640\\
5 & 0.4710 & 1.172\\
10 & 0.0123 & 1.448\\
15 & -0.0064 & 1.433\\
20 & 0.0009 & 1.432
\end{tabular}
\end{center}
At 40~fs the last column has the value 1.432~mm/s, which I take as the plateau in Eq.~\eqref{sep}. The Boltzmann average \eqref{rate} of the transmission probability \eqref{eckart} gives $k=$ 1.432~mm/s, and the two agree to better than one part in ten thousand.

Classical passage over the same barrier, with $N$ a unit step at $V_0$, would give $e^{-\beta V_0}/(2\pi\hbar\beta Q_{\rm tr})=$ 0.147~mm/s. The quantum rate is larger by a factor of 9.77, and energies below the barrier top supply 93 per cent of it. The flux correlation function gives you this rate, tunnelling included, to within one per cent at 20~fs, a time shorter than $\hbar\beta$.